# Energy-driven bond breaking: which carrier energy sets the rate

The four lines under comment concern the breaking of Si–H bonds at a silicon–oxide interface by channel carriers.

> **Line 1.** The breaking rate is $R=C\,I_d\int_{E_{th}}^{\infty}f(E)\,S(E)\,dE$, with cross section $S(E)=B\,(E-E_{th})^p$ above the threshold $E_{th}$ and zero below it.
>
> **Line 2.** The carrier distribution is $f=e^{-E/\varepsilon}$ with $\varepsilon=q\lambda F$ up to a knee at $E_k=qV_{\rm eff}$, and $f=e^{-E_k/\varepsilon}e^{-(E-E_k)/\theta}$ above it, with $\theta<\varepsilon$.
>
> **Line 3.** With $\Delta=E_k-E_{th}$, the integrand peaks at $E_{th}+p\varepsilon$ if $p\varepsilon<\Delta$, at the knee if $p\theta\le\Delta\le p\varepsilon$, and at $E_{th}+p\theta$ if $\Delta<p\theta$.
>
> **Line 4.** When the knee dominates, $R=C\,B\,I_d\,e^{-qV_{\rm eff}/(q\lambda F)}\,(qV_{\rm eff}-E_{th})^p\,W$, where $W$ is an energy width. If $F=V_{\rm eff}/\ell$ with $\ell$ and $\lambda$ fixed, the exponential is a constant, and the bias acts through $I_d$, the power and $W$.

## Comments on the premises

**On line 1, the constants.** Here $q>0$ is the elementary charge, $I_d$ the magnitude of the drain current, and $C$ and $B$ are independent of bias. Energies are counted from the band edge at which the carriers start. Each carrier acts on the bond independently of the others, so the rate is proportional to $I_d$ at fixed $f$. The model assumes $p=$ 11 and $E_{th}=$ 1.5 eV.

**On line 2, where the exponential comes from.** A carrier that starts at rest and gains energy $E$ from a uniform field $F$ has travelled $E/(qF)$. With mean free path $\lambda$, the probability of no collision over that distance is $e^{-E/(q\lambda F)}$. The model takes this probability as $f$, and $C$ absorbs any constant factor.

**On line 2, where the knee comes from.** If the field region has length $\ell$, the largest energy gained from the field is $qF\ell=qV_{\rm eff}$. A carrier reaches it by crossing the whole region without a collision, so

$$f(E_k)=e^{-E_k/\varepsilon}=e^{-\ell/\lambda}.$$

This value does not change with bias at fixed $\ell$ and $\lambda$. Above the knee the model assumes a thermal tail, $\theta=k_BT$, which at 300 K is 0.0259 eV.

## First derivation: slopes and tangents

**Step 1, the logarithm.** Let $x=E-E_{th}$ and take $\Delta>0$. Up to the constant $\ln B$, the logarithm of the integrand is

$$G(x)=\begin{cases}p\ln x-\dfrac{E_{th}+x}{\varepsilon}, & 0<x\le\Delta,\\ p\ln x-\dfrac{E_k}{\varepsilon}-\dfrac{x-\Delta}{\theta}, & x\ge\Delta.\end{cases}$$

Its slope is $p/x-1/\varepsilon$ below the knee and $p/x-1/\theta$ above it. Each expression decreases with $x$, and at the knee the slope jumps down by $1/\theta-1/\varepsilon>0$. The slope therefore changes sign once, and $G$ has one maximum.

**Step 2, three places for the sign change.** The slope just below the knee is $p/\Delta-1/\varepsilon$, and just above it is $p/\Delta-1/\theta$.

- If the first is negative, then $p\varepsilon<\Delta$, and the slope vanishes below the knee at $x=p\varepsilon$.
- If the first is positive or zero and the second negative or zero, then $p\theta\le\Delta\le p\varepsilon$, and the maximum is the knee itself.
- If the second is positive, then $\Delta<p\theta$, and the slope vanishes in the tail at $x=p\theta$.

This is line 3. The condition $p\varepsilon>\Delta$ alone does not put the maximum at the knee; the tail must also be steep enough to stop the growth of $S$.

**Step 3, the rate when the peak lies below the knee.** At $x=p\varepsilon$ the second derivative is $G''=-p/x^2=-1/(p\varepsilon^2)$. Replace $G$ by its quadratic expansion and extend the integration over all $x$. The Gaussian integral gives

$$\int fS\,dE\approx B\,e^{-E_{th}/\varepsilon}\,(p\varepsilon)^p e^{-p}\,\varepsilon\sqrt{2\pi p}.$$

Since $\varepsilon=q\lambda F$, this form contains the factor $e^{-E_{th}/(q\lambda F)}$ and the power $F^{\,p+1}$.

**Step 4, the rate when the knee dominates.** Take $p\theta<\Delta<p\varepsilon$ and define two positive slopes,

$$a=\frac{p}{\Delta}-\frac1\varepsilon,\qquad b=\frac1\theta-\frac{p}{\Delta}.$$

Replace $G$ by its tangents at the knee: $G(\Delta)-a(\Delta-x)$ on the left and $G(\Delta)-b(x-\Delta)$ on the right. Extending the left tangent to $-\infty$, the two exponential integrals are $1/a$ and $1/b$. Hence

$$\int fS\,dE\approx B\,e^{-E_k/\varepsilon}\,\Delta^p\,W_t,\qquad W_t=\frac1a+\frac1b .$$

This is line 4 with $W$ estimated by $W_t$. Because $G$ is concave on each side, it lies on or below its tangents, and the extension to $-\infty$ adds a positive amount. The estimate is thus an upper bound on the integral.

## Second derivation: an inequality and repeated integration

**Step 1, the peak without a derivative.** For $t>0$ one has $t\le e^{t-1}$, with equality at $t=1$. Set $t=x/(p\varepsilon)$ and raise to the power $p$:

$$x^p e^{-x/\varepsilon}\le (p\varepsilon)^p e^{-p},$$

with equality at $x=p\varepsilon$. Above the knee the actual $f$ lies below the continued exponential, since $\theta<\varepsilon$. If $p\varepsilon<\Delta$, the bound therefore holds for the actual integrand too and is attained, so the peak is at $E_{th}+p\varepsilon$.

**Step 2, the knee.** Now set $t=x/\Delta$. The integrand at $x$, divided by its value at the knee, is at most

$$e^{p(x-\Delta)/\Delta}\,\frac{f(E_{th}+x)}{f(E_k)}=\begin{cases}e^{-a(\Delta-x)}, & x\le\Delta,\\ e^{-b(x-\Delta)}, & x\ge\Delta.\end{cases}$$

For $a\ge0$ and $b\ge0$ neither expression exceeds 1, so the knee is the maximum.

**Step 3, the tail.** For $\Delta<p\theta$, continue the tail law down below the knee. There it lies above the actual $f$, because $e^{(\Delta-x)/\theta}>e^{(\Delta-x)/\varepsilon}$. The inequality of step 1 with $\theta$ in place of $\varepsilon$ then bounds the whole integrand, and the bound is attained at $x=p\theta$.

**Step 4, integration below the knee.** Factor out $B\,e^{-E_k/\varepsilon}$ and define $J_p=\int_0^\Delta x^p e^{(\Delta-x)/\varepsilon}dx$. Integration by parts that raises the power gives

$$J_p=\frac{\Delta^{p+1}}{p+1}+\frac{J_{p+1}}{(p+1)\,\varepsilon}.$$

Repeating it, with $z=\Delta/\varepsilon$, yields

$$J_p=\Delta^{p+1}\sum_{n=0}^{\infty}\frac{z^n}{(p+1)(p+2)\cdots(p+n+1)}.$$

After $N$ repetitions the remainder is at most $\Delta^{p+1}z^N e^z/[(p+1)\cdots(p+N)]$, which tends to zero.

**Step 5, integration above the knee.** Define $K_p=\int_\Delta^\infty x^p e^{-(x-\Delta)/\theta}dx$. Integration by parts that lowers the power gives $K_p=\theta\Delta^p+p\,\theta K_{p-1}$, with $K_0=\theta$. For integer $p$ the recursion ends:

$$K_p=\theta\,\Delta^p\sum_{j=0}^{p}\frac{p!}{(p-j)!}\left(\frac{\theta}{\Delta}\right)^j.$$

**Step 6, the sum of both parts.** Together they give $\int fS\,dE=B\,e^{-E_k/\varepsilon}\Delta^pW$, with

$$W=\Delta\sum_{n=0}^{\infty}\frac{z^n}{(p+1)\cdots(p+n+1)}+\theta\sum_{j=0}^{p}\frac{p!}{(p-j)!}\left(\frac{\theta}{\Delta}\right)^j .$$

This is line 4 without a tangent approximation. The identity holds for any $\Delta>0$; knee dominance is what makes $W$ the width of a peak at $E_k$.

**Step 7, agreement of the two widths.** In the first sum each denominator is at least $p^{\,n+1}$. For $z<p$ a geometric series bounds that part by $\Delta/(p-z)=1/a$. In the second sum $p!/(p-j)!\le p^j$, which for $p\theta<\Delta$ bounds that part by $\theta/(1-p\theta/\Delta)=1/b$. Keeping the first term of each sum gives a lower bound, so

$$\frac{\Delta}{p+1}+\theta\;<\;W\;<\;\frac1a+\frac1b .$$

**Step 8, the limit without a knee.** If the exponential continues to infinity, repeated integration by parts gives

$$\int fS\,dE=B\,p!\,\varepsilon^{p+1}e^{-E_{th}/\varepsilon}.$$

The Gaussian estimate of the first derivation replaces $p!$ by $\sqrt{2\pi p}\,(p/e)^p$. For the assumed $p$ the ratio of estimate to integral is 0.9925.

## Comments on the field dependence

**On line 4, changing $F$ at fixed $V_{\rm eff}$.** The exponential in $1/F$ survives at the knee if $\ell$ changes while $V_{\rm eff}$ stays fixed. Differentiating under the integral sign gives

$$-\frac{\partial\ln\int fS\,dE}{\partial(1/\varepsilon)}=\big\langle\min(E,E_k)\big\rangle ,$$

where the average is weighted by the integrand. It is less than $E_k$, since part of the weight lies below the knee. Without a knee, step 8 gives $E_{th}+(p+1)\varepsilon$ for the same derivative. The knee therefore caps this activation energy but does not remove it.

**On line 4, changing $V_{\rm eff}$ at fixed $\ell$.** Here $F$ follows $V_{\rm eff}$, and $e^{-E_k/\varepsilon}=e^{-\ell/\lambda}$ cancels from every ratio of rates:

$$\frac{R_2}{R_1}=\frac{I_{d,2}}{I_{d,1}}\left(\frac{\Delta_2}{\Delta_1}\right)^p\frac{W_2}{W_1}.$$

The law $R\propto I_d(qV_{\rm eff}-E_{th})^p$ follows if the variation of $W$ is dropped.

**On line 3, short and long field regions.** With $\varepsilon=E_k\lambda/\ell$, the condition $p\varepsilon<\Delta$ becomes $E_k(1-p\lambda/\ell)>E_{th}$. For $\ell\le p\lambda$ it fails at every bias. For $\ell>p\lambda$ it holds above

$$E_k=\frac{E_{th}}{1-p\lambda/\ell}.$$

## Comments with numbers

**A short region.** Assume $\lambda=$ 8 nm and take $\ell=$ 40 nm. Then $p\lambda=$ 88.0 nm exceeds $\ell$, and the formal peak $E_{th}+p\varepsilon$ lies above the knee at every bias. For two values of $V_{\rm eff}$ the formulas give:

| Quantity | First bias | Second bias |
|---|---|---|
| $V_{\rm eff}$ (V) | 2.2 | 2.6 |
| $\varepsilon$ (eV) | 0.440 | 0.520 |
| $\Delta$ (eV) | 0.700 | 1.10 |
| Formal peak $E_{th}+p\varepsilon$ (eV) | 6.34 | 7.22 |
| $W$ from the sums (eV) | 0.108 | 0.144 |
| $W_t$ from the tangents (eV) | 0.118 | 0.159 |

In both columns $p\theta=$ 0.284 eV is less than $\Delta$, so the knee dominates.

**The ratio of the two rates.** Let the drain current be larger by a factor of 1.2 at the second bias. The rate then rises by a factor of 230. Dropping the change of $W$ gives 173. Between these biases the integral grows as $\Delta$ to an effective power of 11.6, which exceeds $p$ by less than one.

**The price of ignoring the knee.** At the second bias, the integral of step 8 is larger than the integral with the knee by a factor of 3.16 × 10⁵. The continued exponential places its peak at an energy that carriers in this region do not gain from the field.

**The remaining field sensitivity.** At the second bias, $\langle\min(E,E_k)\rangle$ is 2.53 eV, against 7.74 eV for the continued exponential.

**A long region.** Take $\ell=$ 200 nm with the same assumed $\lambda$. The peak moves below the knee when $V_{\rm eff}$ exceeds 2.68 V. At $V_{\rm eff}=$ 5 V the peak lies at 3.70 eV, and the integral with the knee is 0.936 of the integral without it.

**A bias near threshold.** Return to the short region at $V_{\rm eff}=$ 1.7 V. Now $\Delta=$ 0.200 eV is smaller than $p\theta$, and the peak lies in the thermal tail at 1.78 eV. The integrand is then largest above the knee.

## What each route assumes

**Common to both.** Both routes use a power-law cross section with $p>0$, a continuous distribution made of two exponentials with $\theta<\varepsilon$, and a rate proportional to $I_d$ at fixed $f$. The cancellation of the exponential between two biases also needs $F=V_{\rm eff}/\ell$, with $\ell$ and $\lambda$ independent of bias.

**The first route.** Locating the peak requires that the logarithm of the integrand have a decreasing slope. The rate below the knee further assumes a quadratic expansion with extended limits. The rate at the knee assumes straight tangents and $p\theta<\Delta<p\varepsilon$, with both inequalities strict because $1/a$ and $1/b$ diverge at the ends. Integer $p$ is not needed.

**The second route.** Locating the peak requires the inequality $t\le e^{t-1}$ and a comparison of the two exponentials. The width assumes $\Delta>0$, and its finite second sum assumes integer $p$. No expansion about a maximum enters, so $W$ stays finite at $\Delta=p\varepsilon$ and $\Delta=p\theta$, where the tangent width diverges.